# Zero Flat-Band Shift Does Not Prove an Absence of Interface States: a program that tests the result

```python
"""Zero flat-band shift does not prove that interface states are absent.

Result under test, for an n-type MOS capacitor with acceptor interface states:
  V = psi - (Qs + Qit + Qf)/Cox, flat-band shift = -(Qf + Qit(0))/Cox.
If Qf = -Qit(0), the shift is zero, but at equal high-frequency capacitance
the curve is still displaced by -(Qit(psi) - Qit(0))/Cox.
psi: surface potential (V), positive in accumulation; V: gate voltage minus
work-function difference; Qs, Qit, Qf: silicon, interface-state and fixed
charge (C/cm2); Cox, Cs, Cit: oxide, silicon, state capacitance (F/cm2).
The formulas are compared with a finite-volume Poisson solution in which the
interface states are a sum over discrete levels. Lengths are in cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0 * 1e-2            # F/cm
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
T = 300.0
kT = const.k * T / q                     # eV, also thermal voltage in V
gap = 1.12                               # eV
donors = 1e15                            # cm^-3
t_ox = 20e-7                             # cm
D = 5e11                                 # cm^-2 eV^-1
mass_dos_e, mass_dos_h = 1.08, 0.81      # rough density-of-states masses


def band_density(mass, temp):
    """Effective density of states of a band, cm^-3."""
    x = 2 * np.pi * mass * const.m_e * const.k * temp / const.h**2
    return 2 * x**1.5 * 1e-6


def fermi_above_midgap(temp):
    """Bulk Fermi level above midgap, eV."""
    kt = const.k * temp / q
    return gap / 2 - kt * np.log(band_density(mass_dos_e, temp) / donors)


Nc, Nv = band_density(mass_dos_e, T), band_density(mass_dos_h, T)
holes = Nc * Nv * np.exp(-gap / kT) / donors
EF = fermi_above_midgap(T)
Cox = eps_ox / t_ox
LD = np.sqrt(eps_si * kT / (q * donors))


# ---------- derived formulas ----------
def silicon_charge(psi):
    u = psi / kT
    root = np.sqrt(2 * np.maximum(np.expm1(u) - u, 0))
    return -np.sign(u) * eps_si * kT / LD * root


def silicon_capacitance(psi):
    u = np.asarray(psi) / kT
    small = np.abs(u) < 1e-3
    s = np.where(small, 1.0, u)
    general = np.sign(s) * np.expm1(s) / np.sqrt(2 * (np.expm1(s) - s))
    return eps_si / LD * np.where(small, 1 + u / 3 + u**2 / 12, general)


def state_charge(psi, temp=T):
    kt = const.k * temp / q
    level = fermi_above_midgap(temp) + psi
    filled = kt * (np.logaddexp(0, level / kt)
                   - np.logaddexp(0, (level - gap / 2) / kt))
    return -q * D * filled


def voltage(psi, fixed=0.0, with_states=False):
    extra = state_charge(psi) if with_states else 0.0
    return psi - (silicon_charge(psi) + fixed + extra) / Cox


def hf_formula(psi):
    cs = silicon_capacitance(psi)
    return Cox * cs / (Cox + cs)


Qf = -state_charge(0.0)
Cs0 = float(silicon_capacitance(0.0))
Cit0 = q * D * (expit(EF / kT) - expit((EF - gap / 2) / kT))

# ---------- independent finite-volume solution ----------
cells = 800
x = 3e-4 * np.sinh(3 * np.linspace(0, 1, cells + 1)) / np.sinh(3)
h = np.diff(x)
width = np.r_[h[0] / 2, (h[:-1] + h[1:]) / 2]
link = eps_si / h


def make_levels(low, high, count=400):
    """Discrete levels (eV from midgap) and the density carried by each."""
    step = (high - low) / count
    return low + step * (np.arange(count) + 0.5), D * step


def level_sum(psi, levels):
    if levels is None:
        return 0.0, 0.0
    energy, weight = levels
    f = expit((EF + psi - energy) / kT)
    return -q * weight * f.sum(), -q * weight * (f * (1 - f)).sum() / kT


def solve_surface(V, fixed, levels, start=None):
    """Potential in the silicon for gate voltage V; entry 0 is psi."""
    phi = np.zeros(cells) if start is None else start.copy()
    for _ in range(200):
        up, down = donors * np.exp(phi / kT), holes * np.exp(-phi / kT)
        rho = q * (donors - holes + down - up)
        slope = -q * (up + down) / kT
        sheet, dsheet = level_sum(phi[0], levels)
        flow = link * (phi - np.r_[phi[1:], 0.0])
        res = rho * width - flow
        res[1:] += flow[:-1]
        res[0] += Cox * (V - phi[0]) + fixed + sheet
        diag = slope * width - link
        diag[1:] -= link[:-1]
        diag[0] += dsheet - Cox
        band = np.zeros((3, cells))
        band[0, 1:] = link[:-1]
        band[1] = diag
        band[2, :-1] = link[:-1]
        step = solve_banded((1, 1), band, -res)
        phi += np.clip(step, -0.05, 0.05)
        if np.max(np.abs(step)) < 1e-11:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def capacitance(V, fixed, levels, frozen=True):
    """Small-signal gate capacitance; frozen=True holds state occupancy."""
    dv = 1e-3
    phi = solve_surface(V, fixed, levels)
    if frozen:
        fixed, levels = fixed + level_sum(phi[0], levels)[0], None
    gate = [Cox * (V + s - solve_surface(V + s, fixed, levels, phi)[0])
            for s in (dv, -dv)]
    return (gate[0] - gate[1]) / (2 * dv)


def voltage_at(C, fixed, levels):
    return brentq(lambda V: capacitance(V, fixed, levels) - C,
                  -0.45, 0.40, xtol=1e-8)


acceptors = make_levels(0.0, gap / 2)
C_FB = capacitance(0.0, 0.0, None)

# filling integral and frozen/free capacitance at flat band
for temp in (250.0, 300.0, 350.0):
    kt = const.k * temp / q
    number = quad(lambda e: expit((fermi_above_midgap(temp) - e) / kt),
                  0, gap / 2, epsabs=1e-11)[0]
    assert abs(-q * D * number / state_charge(0.0, temp) - 1) < 1e-6
assert abs(C_FB / hf_formula(0.0) - 1) < 1e-3
C_low = capacitance(0.0, Qf, acceptors, frozen=False)
C_high = capacitance(0.0, Qf, acceptors)
C_low_formula = Cox * (Cs0 + Cit0) / (Cox + Cs0 + Cit0)
assert abs(C_low / C_low_formula - 1) < 1e-3
assert abs(C_high / C_FB - 1) < 1e-4

# four capacitors, flat band read from the capacitance
cases = {"ideal": (0.0, None), "states only": (0.0, acceptors),
         "fixed charge only": (Qf, None), "both": (Qf, acceptors)}
shift, steep = {}, {}
for name, (fixed, levels) in cases.items():
    v0 = voltage_at(C_FB, fixed, levels)
    d = 2e-3
    shift[name] = v0
    steep[name] = (capacitance(v0 + d, fixed, levels)
                   - capacitance(v0 - d, fixed, levels)) / (2 * d)
ratio = {name: steep[name] / steep["ideal"] for name in cases}
ratio_formula = (Cox + Cs0) / (Cox + Cs0 + Cit0)
assert abs(shift["both"]) < 1e-4
assert abs(shift["states only"] - Qf / Cox) < 2e-4
assert abs(shift["fixed charge only"] + Qf / Cox) < 2e-4
assert abs(ratio["fixed charge only"] - 1) < 2e-3
assert abs(ratio["both"] - ratio_formula) < 5e-3
assert abs(ratio["states only"] - ratio["both"]) < 2e-3

# displacement at equal high-frequency capacitance
rows = []
for psi in (-0.20, -0.10, 0.0, 0.05, 0.10):
    v_ideal = float(voltage(psi))
    assert abs(solve_surface(v_ideal, 0.0, None)[0] - psi) < 3e-4
    level_C = capacitance(v_ideal, 0.0, None)
    assert abs(level_C / hf_formula(psi) - 1) < 3e-3
    v_real = voltage_at(level_C, Qf, acceptors)
    predicted = -(state_charge(psi) - state_charge(0.0)) / Cox
    assert abs(v_real - v_ideal - predicted) < 5e-4
    rows.append((psi, level_C / Cox, v_ideal, v_real))
stretch = {r[0]: r[3] - r[2] for r in rows}
assert stretch[-0.20] < -0.02 and stretch[0.10] > 0.02
D_found = Cox / q * (stretch[0.0] - stretch[-0.10]) / 0.10
assert abs(D_found / D - 1) < 0.02

# control: deep acceptors that stay filled act as fixed charge
deep = make_levels(-0.36, -0.16)
Qf_deep = -level_sum(0.0, deep)[0]
deep_stretch = max(abs(voltage_at(capacitance(float(voltage(p)), 0.0, None),
                                  Qf_deep, deep) - float(voltage(p)))
                   for p in (-0.20, 0.10))
assert Qf_deep > 0.5 * Qf and deep_stretch < 5e-4

# ---------- sizes of neglected effects ----------
freq, speed = 1e6, 2e7                   # Hz, cm/s (rough thermal speed)


def ac_capacitance(psi, sigma):
    """Parallel-mode capacitance when states partly follow the ac signal."""
    wt = 2 * np.pi * freq / (sigma * speed * donors * np.exp(psi / kT))
    inner = silicon_capacitance(psi) + q * D * np.log(1 + 1j * wt) / (1j * wt)
    return float((Cox * inner / (Cox + inner)).real)


# sum of single-level responses, each with relaxation time f*tau
wt_test = 3.0
energy, weight = make_levels(0.0, gap / 2, 4000)
f = expit((EF - energy) / kT)
summed = np.sum(weight * f * (1 - f) / kT / (1 + 1j * wt_test * f))
assert abs(summed / (D * np.log(1 + 1j * wt_test) / (1j * wt_test)) - 1) < 1e-3

ac_rows = []
for sigma in (1e-16, 1e-15):
    def ac_voltage(C):
        p = brentq(lambda s: ac_capacitance(s, sigma) - C, -0.27, 0.15)
        return float(voltage(p, Qf, True))
    apparent = ac_voltage(float(hf_formula(0.0)))
    retuned = Qf + Cox * apparent        # makes the apparent shift zero
    left = [ac_voltage(float(hf_formula(p))) - apparent - float(voltage(p))
            for p in (-0.20, 0.05)]
    assert retuned > 0 and max(abs(v) for v in left) > 0.02
    wt0 = 2 * np.pi * freq / (sigma * speed * donors)
    ac_rows.append((sigma, wt0, apparent, retuned, left))

thermal = {t: -(Qf + state_charge(0.0, t)) / Cox for t in (250.0, 350.0)}
assert thermal[250.0] > 0 > thermal[350.0]
emission = 1 / (1e-16 * speed * donors * np.exp(-0.20 / kT))

# patches with different fixed charge, no interface states
spread = 0.30 * Qf / Cox
nodes, weights = np.polynomial.hermite.hermgauss(31)
psi_grid = np.linspace(-0.9, 0.4, 6001)
v_grid, c_grid = voltage(psi_grid), hf_formula(psi_grid)
v_axis = np.linspace(-0.40, 0.35, 1501)
c_patchy = sum(w * np.interp(v_axis - np.sqrt(2) * spread * n, v_grid, c_grid)
               for n, w in zip(nodes, weights)) / np.sqrt(np.pi)
ends = [float(np.interp(hf_formula(p), c_patchy, v_axis) - voltage(p))
        for p in (-0.20, 0.10)]
patch_widening = ends[1] - ends[0]
state_widening = stretch[0.10] - stretch[-0.20]
assert patch_widening > 1e-3

lower_donors = q * D * kT * np.log1p(np.exp(-(EF - 0.20) / kT)) / Cox
ox_field = max(abs(r[3] - r[0]) for r in rows) / t_ox * 1e-6
barrier, mass_ox = 3.1, 0.42             # eV, electron masses (rough)
kappa = np.sqrt(2 * mass_ox * const.m_e * barrier * q) / const.hbar
tunnel_exponent = 2 * kappa * t_ox * 1e-2
surface_n = donors * np.exp(0.10 / kT)
force = q * abs(silicon_charge(0.10)) / eps_si * 100
confinement = 2.338 * (const.hbar**2 * force**2
                       / (2 * 0.92 * const.m_e))**(1 / 3) / q


def clean(value, digits=1):
    return round(float(value), digits) + 0.0


print(f"temperature {T:.0f} K, kT {1e3*kT:.2f} meV, gap {gap:.2f} eV")
print(f"donor density {donors:.1e} cm^-3, oxide {t_ox*1e7:.0f} nm")
print(f"relative permittivity: Si {eps_si/eps0:.1f}, SiO2 {eps_ox/eps0:.1f}")
print(f"acceptor density D {D:.1e} cm^-2 eV^-1, midgap to Ec")
print(f"conduction-band density Nc {Nc:.2e} cm^-3")
print(f"bulk Fermi level above midgap {EF:.3f} eV")
print(f"Debye length {LD*1e7:.1f} nm")
print(f"Cox {Cox*1e9:.1f}, Cs(0) {Cs0*1e9:.1f}, Cit {Cit0*1e9:.1f} nF/cm2")
print(f"filled acceptors at flat band = Qf/q {Qf/q:.3e} cm^-2")
print(f"Qf/Cox {1e3*Qf/Cox:.1f} mV")
print("Poisson solution: flat-band shift, C-V slope relative to ideal")
for name in cases:
    print(f"  {name}: {clean(1e3*shift[name]):.1f} mV, {ratio[name]:.3f}")
print(f"slope ratio from formula {ratio_formula:.3f}")
print("psi (V), C/Cox, V ideal (mV), V both (mV), difference (mV)")
for p, c, vi, vr in rows:
    print(f"  {p:+.2f}, {c:.3f}, {clean(1e3*vi):.1f}, {clean(1e3*vr):.1f}, "
          f"{clean(1e3*(vr-vi)):.1f}")
print(f"D recovered from stretch-out {D_found:.2e} cm^-2 eV^-1")
print(f"flat band, both: C high-freq {C_high*1e9:.1f} nF/cm2")
print(f"flat band, both: C low-freq {C_low*1e9:.1f} nF/cm2")
print(f"deep filled states: density {Qf_deep/q:.2e} cm^-2")
print(f"deep filled states: largest stretch {1e3*deep_stretch:.3f} mV")
print(f"ac check: {freq/1e6:.0f} MHz, thermal speed {speed:.0e} cm/s")
for s, w, a, r, left in ac_rows:
    print(f" cross section {s:.0e} cm2: omega*tau {w:.2f} at flat band")
    print(f"  apparent flat-band shift {1e3*a:.1f} mV")
    print(f"  Qf/q for zero apparent shift {r/q:.2e} cm^-2")
    print(f"  then left at C of psi=-0.20 V: {1e3*left[0]:.1f} mV")
    print(f"  then left at C of psi=+0.05 V: {1e3*left[1]:.1f} mV")
for t, v in thermal.items():
    print(f"flat-band shift at {t:.0f} K, same Qf: {1e3*v:.1f} mV")
print(f"state response time at psi=-0.20 V {1e3*emission:.2f} ms (1e-16 cm2)")
print(f"widening psi=-0.20 to +0.10 V, states {1e3*state_widening:.1f} mV")
print(f"same, uneven Qf (30% rms), no states {1e3*patch_widening:.1f} mV")
print(f"lower-half donor states at psi=-0.20 V {1e3*lower_donors:.2f} mV")
print(f"largest oxide field in the psi table {ox_field:.3f} MV/cm")
print(f"tunnelling exponent {tunnel_exponent:.0f} (barrier {barrier} eV)")
print(f"surface electrons/Nc at psi=+0.10 V {surface_n/Nc:.1e}")
print(f"confinement energy at psi=+0.10 V {1e3*confinement:.1f} meV")
print("all tests passed")
```

Printed output:

```
temperature 300 K, kT 25.85 meV, gap 1.12 eV
donor density 1.0e+15 cm^-3, oxide 20 nm
relative permittivity: Si 11.7, SiO2 3.9
acceptor density D 5.0e+11 cm^-2 eV^-1, midgap to Ec
conduction-band density Nc 2.82e+19 cm^-3
bulk Fermi level above midgap 0.295 eV
Debye length 129.3 nm
Cox 172.7, Cs(0) 80.1, Cit 80.1 nF/cm2
filled acceptors at flat band = Qf/q 1.476e+11 cm^-2
Qf/Cox 136.9 mV
Poisson solution: flat-band shift, C-V slope relative to ideal
  ideal: 0.0 mV, 1.000
  states only: 136.9 mV, 0.759
  fixed charge only: -136.9 mV, 1.000
  both: 0.0 mV, 0.759
slope ratio from formula 0.759
psi (V), C/Cox, V ideal (mV), V both (mV), difference (mV)
  -0.20, 0.112, -244.0, -336.5, -92.5
  -0.10, 0.159, -128.8, -175.2, -46.4
  +0.00, 0.317, 0.0, 0.0, 0.0
  +0.05, 0.493, 83.9, 107.1, 23.2
  +0.10, 0.701, 211.2, 257.6, 46.4
D recovered from stretch-out 5.00e+11 cm^-2 eV^-1
flat band, both: C high-freq 54.7 nF/cm2
flat band, both: C low-freq 83.1 nF/cm2
deep filled states: density 1.00e+11 cm^-2
deep filled states: largest stretch 0.001 mV
ac check: 1 MHz, thermal speed 2e+07 cm/s
 cross section 1e-16 cm2: omega*tau 3.14 at flat band
  apparent flat-band shift -39.7 mV
  Qf/q for zero apparent shift 1.05e+11 cm^-2
  then left at C of psi=-0.20 V: -53.2 mV
  then left at C of psi=+0.05 V: 0.9 mV
 cross section 1e-15 cm2: omega*tau 0.31 at flat band
  apparent flat-band shift -105.8 mV
  Qf/q for zero apparent shift 3.35e+10 cm^-2
  then left at C of psi=-0.20 V: 9.2 mV
  then left at C of psi=+0.05 V: 37.5 mV
flat-band shift at 250 K, same Qf: 23.2 mV
flat-band shift at 350 K, same Qf: -23.7 mV
state response time at psi=-0.20 V 1.15 ms (1e-16 cm2)
widening psi=-0.20 to +0.10 V, states 138.9 mV
same, uneven Qf (30% rms), no states 10.4 mV
lower-half donor states at psi=-0.20 V 0.30 mV
largest oxide field in the psi table 0.079 MV/cm
tunnelling exponent 234 (barrier 3.1 eV)
surface electrons/Nc at psi=+0.10 V 1.7e-03
confinement energy at psi=+0.10 V 12.2 meV
all tests passed
```
